# Silicon oxidation states in amorphous SiO from random bonding: test program

```python
"""Random-bonding model of amorphous SiO.

Result under test: the fraction of Si atoms with n oxygen neighbours is
P(n) = C(4,n) p^n (1-p)^(4-n), p = x/2 for SiO_x; thus for SiO
P(2) = 3/8 and P(4) = 1/16.
Symbols: N = number of Si atoms, 2N = number of Si-Si links before oxygen
is inserted, M = number of O atoms (at most one per link), n = number of
O neighbours of a Si atom, E_n = energy penalty of a Si atom with n O
neighbours, kT = thermal energy.
"""
import itertools
import math
import random
from fractions import Fraction

import numpy as np
from scipy import constants


def choose(total, picked):
    """Binomial coefficient, zero outside its range."""
    if picked < 0 or total < 0 or picked > total:
        return 0
    return math.comb(total, picked)


def binomial_fractions(x):
    p = x / 2
    return [math.comb(4, n) * p**n * (1 - p)**(4 - n) for n in range(5)]


def finite_fraction(N, M, n):
    """Exact site fraction when M oxygen atoms sit on 2N links."""
    return choose(4, n) * choose(2*N - 4, M - n) / choose(2*N, M)


def count_moments(N, M, n):
    """Mean and variance of the number of sites with n O neighbours."""
    placements = choose(2*N, M)
    mean = N * finite_fraction(N, M, n)
    neighbours = sum(choose(3, n - s)**2 * choose(2*N - 7, M - 2*n + s)
                     for s in (0, 1)) / placements
    others = choose(4, n)**2 * choose(2*N - 8, M - 2*n) / placements
    mean_square = mean + 4*N*neighbours + N*(N - 5)*others
    return mean, mean_square - mean**2


def diamond_links(L):
    """Links of a periodic diamond network with L^3 cubic cells."""
    size = 4 * L
    cells = 4 * np.array(list(itertools.product(range(L), repeat=3)))
    basis = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
    first = (cells[:, None, :] + basis[None, :, :]).reshape(-1, 3)
    steps = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
    second = (first[:, None, :] + steps[None, :, :]).reshape(-1, 3) % size
    first = np.repeat(first, 4, axis=0)
    place = np.array([size**2, size, 1])
    codes = np.concatenate([first @ place, second @ place])
    labels = np.unique(codes, return_inverse=True)[1].reshape(-1)
    return np.column_stack([labels[:len(first)], labels[len(first):]])


def incidence(links, N):
    matrix = np.zeros((len(links), N))
    for row, (a, b) in enumerate(links):
        matrix[row, a] += 1
        matrix[row, b] += 1
    return matrix


def all_placements(links, N, M):
    """O-neighbour counts of every site for every placement of M atoms."""
    combos = np.array(list(itertools.combinations(range(len(links)), M)))
    occupied = np.zeros((len(combos), len(links)))
    occupied[np.arange(len(combos))[:, None], combos] = 1
    return np.rint(occupied @ incidence(links, N)).astype(int)


def swap_simulation(links, N, M, penalties, kT, steps, seed):
    """Metropolis swaps of O atoms between links; returns site fractions."""
    rng = random.Random(seed)
    pairs = [tuple(pair) for pair in links.tolist()]
    order = list(range(len(pairs)))
    rng.shuffle(order)
    filled, empty = order[:M], order[M:]
    n_oxygen = [0] * N
    for link in filled:
        for site in pairs[link]:
            n_oxygen[site] += 1
    histogram = [0] * 5
    n_empty = len(empty)
    for step in range(steps):
        i = int(rng.random() * M)
        j = int(rng.random() * n_empty)
        a, b = pairs[filled[i]]
        c, d = pairs[empty[j]]
        change = -penalties[n_oxygen[a]] - penalties[n_oxygen[b]]
        n_oxygen[a] -= 1
        n_oxygen[b] -= 1
        change += penalties[n_oxygen[a]] + penalties[n_oxygen[b]]
        change -= penalties[n_oxygen[c]] + penalties[n_oxygen[d]]
        n_oxygen[c] += 1
        n_oxygen[d] += 1
        change += penalties[n_oxygen[c]] + penalties[n_oxygen[d]]
        if change <= 0 or rng.random() < math.exp(-change / kT):
            filled[i], empty[j] = empty[j], filled[i]
        else:
            n_oxygen[c] -= 1
            n_oxygen[d] -= 1
            n_oxygen[a] += 1
            n_oxygen[b] += 1
        if step >= steps // 2 and step % 50 == 0:
            for n in n_oxygen:
                histogram[n] += 1
    return np.array(histogram) / sum(histogram)


rng = np.random.default_rng(12)
P = binomial_fractions(1.0)

# One Si atom: list all 16 equally likely neighbour patterns.
patterns = list(itertools.product((0, 1), repeat=4))
listed = [Fraction(sum(sum(q) == n for q in patterns), len(patterns))
          for n in range(5)]
assert listed[2] == Fraction(3, 8) and listed[4] == Fraction(1, 16)
assert np.allclose([float(f) for f in listed], P, atol=1e-14)
mean_n = sum(n * P[n] for n in range(5))
var_n = sum((n - mean_n)**2 * P[n] for n in range(5))
assert abs(mean_n - 2) < 1e-12 and abs(var_n - 1) < 1e-12

# Every placement on two small networks with different topology.
small_links = diamond_links(1)
complete_links = np.array(list(itertools.combinations(range(5), 2)))
small_counts = all_placements(small_links, 8, 8)
for links, N in ((small_links, 8), (complete_links, 5)):
    adjacency = {tuple(sorted(pair)) for pair in links.tolist()}
    assert len(adjacency) == 2*N
    assert np.all(incidence(links, N).sum(axis=0) == 4)
    counts = all_placements(links, N, N)
    for n in range(5):
        number = (counts == n).sum(axis=1)
        mean, variance = count_moments(N, N, n)
        assert abs(number.mean() / N - finite_fraction(N, N, n)) < 1e-12
        assert abs(number.mean() - mean) < 1e-10
        assert abs(number.var() - variance) < 1e-10

# Large network: insert oxygen atoms at random and count neighbours.
big_links = diamond_links(20)
big_N = 8 * 20**3
x_shift = 1.05
simulated = {}
for x in (1.0, x_shift, 1.5):
    total = np.zeros(5)
    end_share = 0.0
    for sample in range(20):
        chosen = rng.permutation(len(big_links))[:round(x * big_N)]
        n_oxygen = np.bincount(big_links[chosen].ravel(), minlength=big_N)
        total += np.bincount(n_oxygen, minlength=5)
        end_share += n_oxygen.sum() / (4 * big_N) / 20
    simulated[x] = total / total.sum()
    assert abs(end_share - x / 2) < 1e-9
    # Statistical error of each fraction is below 0.0005.
    assert np.allclose(simulated[x], binomial_fractions(x), atol=0.002)
assert abs(finite_fraction(5000, 5000, 4) - P[4]) < 1e-4
assert abs(finite_fraction(5000, 5000, 2) - P[2]) < 1e-4

# Scatter between simulation cells of 64 Si atoms.
cell_N = 64
cell_links = diamond_links(2)
n_samples = 20000
ranks = np.argsort(rng.random((n_samples, 2*cell_N)), axis=1)
occupied = (ranks < cell_N).astype(float)
cell_counts = np.rint(occupied @ incidence(cell_links, cell_N)).astype(int)
moments = {}
for n in (2, 4):
    number = (cell_counts == n).sum(axis=1)
    mean, variance = count_moments(cell_N, cell_N, n)
    assert abs(number.mean() - mean) < 6 * math.sqrt(variance / n_samples)
    assert abs(number.var() / variance - 1) < 0.08  # sampling error
    moments[n] = (mean, math.sqrt(variance))
target_error = 0.10
cells_needed = {n: math.ceil((s / (target_error * m))**2)
                for n, (m, s) in moments.items()}

# Film: rough typical density and standard molar masses as inputs.
density = 2.1                       # g/cm3
molar_mass = 28.085 + 15.999        # g/mol
si_per_nm3 = density / molar_mass * constants.N_A * 1e-21
cell_edge = (cell_N / si_per_nm3)**(1 / 3)
dangling_cm3 = 1e19
dangling_share = dangling_cm3 * 1e-21 / si_per_nm3

# Energy penalties (rough) against configurational entropy.
penalties = [0.0, 0.5, 0.5, 0.25, 0.0]     # eV per Si atom
k_eV = constants.k / constants.e
mean_penalty = sum(P[n] * penalties[n] for n in range(5))
assert abs(simulated[1.0] @ np.array(penalties) - mean_penalty) < 0.002
entropy_k = 2 * math.log(2)
large = 10**6
log_placements = math.lgamma(2*large + 1) - 2*math.lgamma(large + 1)
assert abs(log_placements / large - entropy_k) < 1e-5
T_cross = mean_penalty / (k_eV * entropy_k)
T_anneal = 1200.0
free_energy = {T: mean_penalty - k_eV * T * entropy_k
               for T in (300.0, T_anneal)}
assert all(value > 0 for value in free_energy.values())

# Check the swap simulation against an exact Boltzmann sum (8 Si atoms).
T_check = 3000.0
energies = np.array(penalties)[small_counts].sum(axis=1)
weights = np.exp(-(energies - energies.min()) / (k_eV * T_check))
weights /= weights.sum()
exact = np.array([weights @ (small_counts == n).mean(axis=1)
                  for n in range(5)])
sampled = swap_simulation(small_links, 8, 8, penalties,
                          k_eV * T_check, 300000, 3)
assert np.allclose(sampled, exact, atol=0.025)  # correlated samples

# Direction of the change when the penalties act at 1200 K.
runs = np.array([swap_simulation(cell_links, cell_N, cell_N, penalties,
                                 k_eV * T_anneal, 250000, seed)
                 for seed in range(4)])
annealed, spread = runs.mean(axis=0), runs.std(axis=0, ddof=1)
assert annealed[4] > 1.5 * P[4] and annealed[2] < 0.75 * P[2]

print("RANDOM-BONDING MODEL, SiO")
print(f"Si-O share of Si bond ends, p = {1.0/2:.2f}")
for n in range(5):
    print(f"P({n}) = {listed[n]} = {P[n]:.4f}; "
          f"large random network: {simulated[1.0][n]:.4f}")
print(f"Mean of n = {mean_n:.2f}, variance of n = {var_n:.2f}")
print(f"Si atoms in large network = {big_N}, samples = 20")
print("FILM")
print(f"Density (rough input) = {density:.1f} g/cm3")
print(f"Molar mass of SiO = {molar_mass:.3f} g/mol")
print(f"Si atoms per volume = {si_per_nm3:.1f} nm^-3")
for n in range(5):
    print(f"Si with {n} O neighbours = {P[n]*si_per_nm3:.2f} nm^-3")
print("SIMULATION CELL")
print(f"Si atoms = {cell_N}, O atoms = {cell_N}, links = {2*cell_N}")
print(f"Cell edge = {cell_edge:.2f} nm")
for n in (2, 4):
    mean, sigma = moments[n]
    print(f"n={n}: exact finite-cell fraction = {mean/cell_N:.4f}")
    print(f"n={n}: mean count = {mean:.2f}, std deviation = {sigma:.2f}")
    print(f"n={n}: cells for {100*target_error:.0f}% standard error"
          f" = {cells_needed[n]}")
print("NEGLECTED EFFECTS")
shifted = binomial_fractions(x_shift)
for n in (2, 4):
    print(f"x = {x_shift}: P({n}) = {shifted[n]:.4f}, "
          f"change = {100*(shifted[n]/P[n]-1):+.1f} %")
print(f"Dangling bonds (rough input) = {dangling_cm3:.0e} cm^-3")
print(f"Dangling bonds per Si atom = {dangling_share:.1e}")
print("Penalties E_0..E_4 (rough input) =", penalties, "eV")
print(f"Mean penalty, random network = {mean_penalty:.3f} eV per Si")
print(f"Configurational entropy = {entropy_k:.3f} k per Si")
for T, value in free_energy.items():
    print(f"F(random)-F(separated) at {T:.0f} K = {value:.3f} eV per Si")
print(f"Crossing temperature = {T_cross:.0f} K")
print(f"Swap simulation at {T_anneal:.0f} K, 64 Si, 4 runs:")
for n in range(5):
    print(f"  fraction n={n}: {annealed[n]:.2f}, "
          f"spread between runs {spread[n]:.2f}")
print("all tests passed")
```

Printed output:

```
RANDOM-BONDING MODEL, SiO
Si-O share of Si bond ends, p = 0.50
P(0) = 1/16 = 0.0625; large random network: 0.0625
P(1) = 1/4 = 0.2500; large random network: 0.2498
P(2) = 3/8 = 0.3750; large random network: 0.3752
P(3) = 1/4 = 0.2500; large random network: 0.2500
P(4) = 1/16 = 0.0625; large random network: 0.0625
Mean of n = 2.00, variance of n = 1.00
Si atoms in large network = 64000, samples = 20
FILM
Density (rough input) = 2.1 g/cm3
Molar mass of SiO = 44.084 g/mol
Si atoms per volume = 28.7 nm^-3
Si with 0 O neighbours = 1.79 nm^-3
Si with 1 O neighbours = 7.17 nm^-3
Si with 2 O neighbours = 10.76 nm^-3
Si with 3 O neighbours = 7.17 nm^-3
Si with 4 O neighbours = 1.79 nm^-3
SIMULATION CELL
Si atoms = 64, O atoms = 64, links = 128
Cell edge = 1.31 nm
n=2: exact finite-cell fraction = 0.3810
n=2: mean count = 24.38, std deviation = 3.88
n=2: cells for 10% standard error = 3
n=4: exact finite-cell fraction = 0.0596
n=4: mean count = 3.81, std deviation = 1.63
n=4: cells for 10% standard error = 19
NEGLECTED EFFECTS
x = 1.05: P(2) = 0.3731, change = -0.5 %
x = 1.05: P(4) = 0.0760, change = +21.6 %
Dangling bonds (rough input) = 1e+19 cm^-3
Dangling bonds per Si atom = 3.5e-04
Penalties E_0..E_4 (rough input) = [0.0, 0.5, 0.5, 0.25, 0.0] eV
Mean penalty, random network = 0.375 eV per Si
Configurational entropy = 1.386 k per Si
F(random)-F(separated) at 300 K = 0.339 eV per Si
F(random)-F(separated) at 1200 K = 0.232 eV per Si
Crossing temperature = 3139 K
Swap simulation at 1200 K, 64 Si, 4 runs:
  fraction n=0: 0.38, spread between runs 0.01
  fraction n=1: 0.02, spread between runs 0.01
  fraction n=2: 0.03, spread between runs 0.01
  fraction n=3: 0.34, spread between runs 0.01
  fraction n=4: 0.22, spread between runs 0.00
all tests passed
```
